# The Inverse-Square-Root Density of States of a Ring-Shaped Hole Subband Edge, part 2

How does a ring-shaped subband minimum arise in a hole well, and what limits the divergence of its density of states?

Hole energy $E$ is counted upward. The in-plane wavevector $\mathbf k$ has magnitude $k$ and direction angle $\varphi$. The ring has radius $k_0$, energy $E_0$, radial curvature $a=E''(k_0)>0$ and radial mass $m_r=\hbar^2/a$; $\varepsilon=E-E_0$, and $g$ is the spin degeneracy. $N$ counts states per area below a given energy, and $D=dN/dE$.

For an energy that depends on $k$ alone, the theorem of Part I (the ring law) states

$$
D(\varepsilon)=\frac{\Lambda}{\sqrt{\varepsilon}}+O(\sqrt{\varepsilon}),
\qquad
\Lambda=\frac{g k_0}{\pi\sqrt{2a}}
=\frac{g k_0}{\pi\hbar}\sqrt{\frac{m_r}{2}} .
$$

To leading order $N=2\Lambda\sqrt\varepsilon$. The first relative correction to $D$ is $6\eta\varepsilon/a$, with $\eta$ a constant fixed by the third and fourth derivatives of $E(k)$. The two-circle formula, with $k_\pm$ the outer and inner radii at energy $E$, is

$$
D=\frac{g}{2\pi}\left[\frac{k_+}{|E'(k_+)|}+\frac{k_-}{|E'(k_-)|}\right].
$$

The model is a (001) well of width $L$ with hard walls, described by the four-band Luttinger Hamiltonian for $J=3/2$:

$$
H=\frac{\hbar^2}{2m_0}\Big[\big(\gamma_1+\tfrac52\gamma_2\big)\mathbf k_3^2
-2\gamma_2\sum_iJ_i^2k_i^2-4\gamma_3\sum_{i<j}\{J_i,J_j\}k_ik_j\Big].
$$

Here $\mathbf k_3$ is the three-dimensional wavevector, $k_z=-i\,d/dz$ and $\{X,Y\}=(XY+YX)/2$. Heavy and light states have $J_z=\pm3/2$ and $\pm1/2$. In units of $\hbar^2/2m_0$, their diagonal energies are

$$
(\gamma_1+\gamma_2)k^2+(\gamma_1-2\gamma_2)k_z^2\ \text{(heavy)},
$$

$$
(\gamma_1-\gamma_2)k^2+(\gamma_1+2\gamma_2)k_z^2\ \text{(light)}.
$$

In the same units, the element between $3/2$ and $1/2$ for $\mathbf k$ along $x$ is $-2\sqrt3\,\gamma_3kk_z$, and the element between $3/2$ and $-1/2$ is

$$
R=-\sqrt3\left[\gamma_2(k_x^2-k_y^2)-2i\gamma_3k_xk_y\right].
$$

$R$ makes the energy depend on direction. The **axial approximation** replaces $\gamma_2$ and $\gamma_3$ in $R$ by their mean, so that the energies depend on $k$ alone.

### Proposition 2: how level repulsion makes a ring

At $k=0$ the hard-wall states are sines. With $u=\hbar^2\pi^2/(2m_0L^2)$, the first light and second heavy levels are

$$
E_L=(\gamma_1+2\gamma_2)u,\qquad E_H=4(\gamma_1-2\gamma_2)u .
$$

The size of $k_z$ between them is

$$
\frac2L\int_0^L\sin\frac{2\pi z}L\,\frac\pi L\cos\frac{\pi z}L\,dz
=\frac2L\int_0^\pi2\sin\theta\cos^2\theta\,d\theta=\frac8{3L},
$$

so they are coupled by $tk$, with $t=(\hbar^2/2m_0)\,2\sqrt3\,\gamma_3\,8/(3L)$.

*Keep these two states alone and let $E_L<E_H$. The lower branch falls away from $k=0$ if*

$$
\frac{t^2}{E_H-E_L}>\frac{\hbar^2}{2m_0}(\gamma_1-\gamma_2).
$$

*Proof.* To second order in $k$ the lower energy is $E_L+(\hbar^2/2m_0)(\gamma_1-\gamma_2)k^2-t^2k^2/(E_H-E_L)$. The condition makes the coefficient of $k^2$ negative. At large $k$ the positive quadratic diagonal terms exceed the linear coupling, so the minimum lies at a finite radius. $\square$

### Worked example: a 10 nm GaAs-like well

Take $L=10$ nm and the rough typical values $\gamma_1=7.0$, $\gamma_2=2.0$, $\gamma_3=2.9$. With $\hbar^2/2m_0=38.1$ meV nm², $u=3.76$ meV. Then $E_L=11u=41.4$ meV and $E_H=12u=45.1$ meV.

The coupling coefficient is $t=38.1\times2\sqrt3\times2.9\times8/30=102$ meV nm. The left side of the condition is $102^2/3.76\approx2800$ meV nm²; the right side is $38.1\times5=191$ meV nm². The two-state model thus predicts a ring.

Diagonalization of the full axial model, with many sine states, places the minimum of the second subband at

$$
k_0=0.1825\ \text{nm}^{-1},\qquad E_0=32.4\ \text{meV},
$$

which is 9.0 meV below the energy at $k=0$. The coupling at this radius is 18.6 meV, well above the 3.8 meV separation of the two levels. When the matrix element between these two states is set to zero and everything else is kept, the minimum returns to $k=0$. In this model the coupling is therefore necessary for the ring.

The radial curvature is $a=958$ meV nm², so $m_r=2\times38.1/958=0.080\,m_0$. With $g=2$,

$$
\Lambda=\frac{2\times0.1825}{\pi\sqrt{2\times958}}
=2.65\times10^{-3}\ \text{nm}^{-2}\,\text{meV}^{-1/2}.
$$

This is $2.65\times10^{11}$ cm$^{-2}$ meV$^{-1/2}$. At $\varepsilon=0.1$ meV the law gives $D=8.39\times10^{11}$ cm$^{-2}$ meV$^{-1}$.

The law was tested by counting the allowed wavevectors of a periodic square sample with a side of 30 µm. The count gives $1.187\times10^{11}$ cm$^{-2}$ below $\varepsilon=0.05$ meV and $2.374\times10^{11}$ cm$^{-2}$ below 0.2 meV. The first agrees with $2\Lambda\sqrt\varepsilon=2\times2.654\times10^{11}\times\sqrt{0.05}$. A fourfold energy doubles the count, as an inverse-square-root density requires. In the first subband, whose minimum is at $k=0$, the same step in energy multiplies the count by 4.01; its density of states starts with a step of $5.85\times10^{10}$ cm$^{-2}$ meV$^{-1}$.

With 14 sine states the correction constant is $\eta=-0.28$ nm²; a converged basis gives about $-0.265$ nm², and the correction stays equally small. At 0.1 meV the first value changes the density by $6\eta\varepsilon/a=-0.018\%$ relative to the leading law, while the two-circle formula gives $-0.015\%$. At 1 meV that formula gives $+0.11\%$, although the first correction is negative: higher terms have overtaken it. In a converged basis these two-circle values become $-0.014\%$ and $+0.12\%$. The deviation is still small there.

### Proposition 3: warping replaces the divergence at the edge

Let the bottom of the ring vary as $W\sin^22\varphi$, with $W>0$ and $\varepsilon$ now measured from its lowest points. Treat $k_0$ and $a$ as independent of direction, and keep the leading order in the ring's width. Define

$$
K(m)=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-m\sin^2\theta}} .
$$

*Then*

$$
D=\frac{2\Lambda}{\pi\sqrt W}K\!\left(\frac\varepsilon W\right)\ (0<\varepsilon<W),
\qquad
D=\frac{2\Lambda}{\pi\sqrt\varepsilon}K\!\left(\frac W\varepsilon\right)\ (\varepsilon>W).
$$

*Proof.* In each direction the ring law applies with the energy left above the local bottom. Averaging over directions gives

$$
D=\frac{\Lambda}{2\pi}\int\frac{d\varphi}{\sqrt{\varepsilon-W\sin^22\varphi}}
=\frac{2\Lambda}\pi\int\frac{d\theta}{\sqrt{\varepsilon-W\sin^2\theta}} .
$$

The first integral covers the allowed directions. In the second, $\theta=2\varphi$ and symmetry reduces the range to the allowed part of $0<\theta<\pi/2$. For $\varepsilon>W$ the whole range is allowed, and taking out $\sqrt\varepsilon$ gives $K(W/\varepsilon)$. For $\varepsilon<W$, set $\sin\theta=\sqrt{\varepsilon/W}\sin\chi$. Then

$$
d\theta=\frac{\sqrt{\varepsilon/W}\cos\chi\,d\chi}{\sqrt{1-(\varepsilon/W)\sin^2\chi}},
\qquad
\sqrt{\varepsilon-W\sin^2\theta}=\sqrt\varepsilon\cos\chi .
$$

The quotient leaves $W^{-1/2}K(\varepsilon/W)$, with $\chi$ running from 0 to $\pi/2$. $\square$

Since $K(0)=\pi/2$, the edge is a step of height $\Lambda/\sqrt W$. It belongs to four separate pockets. Near one of them the energy along the ring is $4W\varphi^2$, so with arc length $y=k_0\varphi$ the tangential curvature is $a_t=8W/k_0^2$. Four ordinary elliptical minima give $4g/(2\pi\sqrt{aa_t})=\Lambda/\sqrt W$, the same height.

At $\varepsilon=W$ the pockets join at saddle points. For $m\to1$ and $\nu=\pi/2-\theta$, the integrand of $K$ near its upper end is about $1/\sqrt{1-m+\nu^2}$. Its integral grows as $\tfrac12\ln[1/(1-m)]$, so the density of states has a logarithmic peak. For $\varepsilon\gg W$, expansion of the integrand gives $K(m)=(\pi/2)(1+m/4+\dots)$, and the ring law returns.

In the example, the full Hamiltonian puts the ring's bottom at 32.07 meV along [100] and 32.65 meV along [110]. Thus $W=0.575$ meV, and the step estimate is

$$
\frac{\Lambda}{\sqrt W}=\frac{2.654\times10^{11}}{\sqrt{0.575}}
=3.50\times10^{11}\ \text{cm}^{-2}\,\text{meV}^{-1}.
$$

Averaged over the first $W/4$, the full model gives $3.40\times10^{11}$ and the elliptic formula $3.62\times10^{11}$ in the same unit. The full value is 6% lower, mainly because the ring's bottom does not follow $\sin^22\varphi$ exactly. The variation of $k_0$ and $a$ with direction acts the other way: alone it would raise the formula's value to $3.81\times10^{11}$. At $\varepsilon=4W=2.3$ meV the elliptic formula lies 7% above the ideal ring law. In the full model the density of states lies 8% above the ideal law at 2.3 meV, 7% above it at 4 meV and 11% above it at 6 meV. The inverse square root is therefore only an approximate intermediate law in this well. It becomes accurate when $k_0$ and $a$ hardly vary with direction and there are energies well above $W$ at which the radial corrections of Part I are still small. A depth much larger than $W$ is not sufficient by itself.

### Proposition 4: finite lifetime

*If every level of an ideal ring is broadened into a Lorentzian of half-width $\Gamma$, then $D_\Gamma=\Lambda\,\mathrm{Re}\,(\varepsilon+i\Gamma)^{-1/2}$. Its maximum is $3^{3/4}\Lambda/(2\sqrt{2\Gamma})$, at $\varepsilon=\Gamma/\sqrt3$.*

*Proof.* The leading law is extended to all positive energies. With the unbroadened energy written as $x^2$,

$$
D_\Gamma=\frac\Lambda\pi\int_{-\infty}^{\infty}\frac{\Gamma\,dx}{(x^2-\varepsilon)^2+\Gamma^2}
=\frac\Lambda\pi\,\mathrm{Im}\int_{-\infty}^\infty\frac{dx}{x^2-\zeta^2},
$$

where $\zeta^2=\varepsilon+i\Gamma$ and $\mathrm{Im}\,\zeta>0$. Closing the contour above the real axis encloses the pole at $\zeta$ and gives $i\pi/\zeta$. Hence $D_\Gamma=\Lambda\,\mathrm{Re}(1/\zeta)$.

Now write $\varepsilon+i\Gamma=re^{i\theta}$, so that $r=\Gamma/\sin\theta$ and $D_\Gamma=\Lambda\sqrt{\sin\theta/\Gamma}\cos(\theta/2)$. Setting the logarithmic derivative to zero gives $\cot\theta=\tan(\theta/2)$, hence $\theta=60^\circ$. This yields the stated position and height. $\square$

For a rough size, set $\Gamma=\hbar/2\tau$ and $\tau=m\mu/e$, with the first subband's edge mass $0.14\,m_0$. A clean, cold sample with mobility $\mu=10^5$ cm²/Vs has $\Gamma=0.04$ meV, and the ideal ring would peak at about $1\times10^{12}$ cm$^{-2}$ meV$^{-1}$. Since $W$ is much larger than this $\Gamma$, warping intervenes first, and that height is not a prediction for the warped well. At 300 K, a mobility of 400 cm²/Vs gives $\Gamma=10$ meV, more than the ring's depth. The lifetime that broadens levels can be shorter than the transport time used here.

### The model beside a real GaAs channel

The Luttinger parameters are rough GaAs values, and the order of the two levels at $k=0$ depends on them. With $\gamma_1,\gamma_2,\gamma_3=6.98,\,2.06,\,2.93$ the hard-wall depth is 10.3 meV and $W=0.55$ meV. With $6.85,\,2.10,\,2.90$ the order reverses ($E_L=41.6$ meV, $E_H=39.9$ meV), a case that Proposition 2 as stated does not cover; the depth is then 10.0 meV and $W=0.48$ meV. In both sets the ring stays near 0.184 nm$^{-1}$ and $\Lambda$ changes by less than 2%. The hard walls are not realistic. With a barrier of 500 meV, roughly that of GaAs/AlAs, and the same Luttinger parameters everywhere, $k_0$ falls to 0.152 nm$^{-1}$, $E_0$ to 25.8 meV (25.7 meV with a larger basis and thicker barriers) and the depth to 3.7 meV. The depth is thus 59% smaller relative to the hard-wall value. Among the estimates made here at low hole density, this is the largest change in the depth, and it narrows the range of the inverse-square-root law. At 300 K, $k_BT=26$ meV and the estimated broadening both exceed the depth, so this model gives no resolved ring edge in a room-temperature channel.

### Remark 5: charge, inversion layers and the split-off band

In the fixed hard-wall potential and the axial approximation, the ring subband starts to fill at zero temperature only at $4.7\times10^{12}$ cm$^{-2}$. Warping raises this density to about $4.9\times10^{12}$ cm$^{-2}$. At a lower density of $5\times10^{11}$ cm$^{-2}$ it is empty in this model. The potential of the holes was estimated there from a uniform charge and a relative permittivity of 12.9. Doping on both sides leaves $k_0=0.181$ nm$^{-1}$ and a depth of 9.5 meV.

Doping on one side, as in an inversion layer, adds a mean field of 0.035 MV/cm and removes inversion symmetry. The two spin branches then have separate rings at 0.208 and 0.163 nm$^{-1}$, with minima 3.0 meV apart. In the axial approximation the theorem applies to each with $g=1$ and its own $k_0$ and $a$, provided that its curvature is positive.

At the axial filling density the same estimate gives a potential bowing of 82 meV, larger than $E_0$ itself. The fixed-well filling density is therefore not self-consistent. Rings still appear in the estimate: at 0.166 nm$^{-1}$ for doping on both sides, and at 0.443 and 0.134 nm$^{-1}$ for doping on one side. The last has a depth of only 1.6 meV. A quantitative statement at this density needs a self-consistent potential.

The split-off band, about 340 meV away in GaAs, was also left out. At $k=0$ the light state is two-thirds $p_z$ orbital and one-third in-plane orbital, and the split-off state has these weights exchanged. The orbital energies differ by $6\gamma_2u$, so the coupling is $(\sqrt2/3)\,6\gamma_2u=2\sqrt2\,\gamma_2u=21$ meV. To second order, with the bulk gap taken as the energy separation, it lowers the first light level by about $21.3^2/340=1.3$ meV. That widens its separation from the second heavy level from 3.8 to 5.1 meV, still well below their 18.6 meV coupling at the ring. With the split-off band included at every $k$, the hard-wall ring keeps its radius to within 1%, but its depth falls from 9.0 to 8.1 meV and the warping $W$ rises from 0.575 to about 0.81 meV. The four-band values given above for the depth and the warping are uncertain by at least this much. The model also leaves out the missing inversion symmetry of bulk GaAs, which splits the two spin branches even in a symmetric well. The main cubic term has the form $b\,[J_xk_x(k_y^2-k_z^2)+\dots]$, with the other two terms obtained by cyclic exchange of the axes. For an assumed $b=82$ meV nm³, it splits the four-band hard-wall branches at $k=0.1825$ nm$^{-1}$ by 0.8 meV along [100] and 1.3 meV along [110]. This is more than $W$, so the twofold degeneracy and the single warped edge are properties of the model and not of a real GaAs well. Strain and different Luttinger parameters in the barrier remain outside these estimates. The remaining values are listed in the numerical output.

## Computed values

```
well width: 10.0 nm; gamma1,2,3: 7.0, 2.0, 2.9
hbar^2/2m0: 38.100 meV nm^2
light-1 level at k=0: 41.36 meV
heavy-2 level at k=0: 45.12 meV
light-1/heavy-2 coupling at k0: 18.62 meV
minimum with that coupling removed: k = 0.000 nm^-1
first subband edge: 11.28 meV
ring radius k0: 0.1825 nm^-1
ring energy E0: 32.371 meV
ring depth below k=0: 8.992 meV
radial curvature a: 958.0 meV nm^2
radial mass: 0.0795 m0
DOS coefficient: 2.6540e-03 nm^-2 meV^-1/2
DOS coefficient: 2.654e+11 cm^-2 meV^-1/2
correction eta: -0.28 nm^2
eps 0.01 meV: k- 0.1779, k+ 0.1870 nm^-1; D 2.654e+12 cm^-2 meV^-1; D/law 0.99998
eps 0.1 meV: k- 0.1677, k+ 0.1967 nm^-1; D 8.391e+11 cm^-2 meV^-1; D/law 0.99985
eps 1.0 meV: k- 0.1335, k+ 0.2262 nm^-1; D 2.657e+11 cm^-2 meV^-1; D/law 1.00110
sample side for count: 30 um
counted states below eps=0.05 meV: 1.1870e+11 cm^-2
counted states below eps=0.2 meV: 2.3737e+11 cm^-2
count growth for 4 x eps, ring: 2.000
count growth for 4 x eps, first subband: 4.013
first subband edge mass: 0.1400 m0
first subband DOS step: 5.850e+10 cm^-2 meV^-1
warped minimum [100]: 32.075 meV; [110]: 32.650 meV
warping W: 0.575 meV
step estimate coef/sqrt(W): 3.501e+11 cm^-2 meV^-1
mean DOS in first W/4, full model: 3.403e+11 cm^-2 meV^-1
mean DOS in first W/4, elliptic law: 3.622e+11 cm^-2 meV^-1
warped/ideal DOS at eps=4W: 1.0732
finite barrier 500 meV: k0 0.152 nm^-1, depth 3.73 meV, E0 25.78 meV
density where ring subband starts filling: 4.683e+12 cm^-2
p 5.00e+11 cm^-2: mean one-sided field 0.0351 MV/cm, bowing 8.77 meV
  two-sided: k0 0.181, 0.181 nm^-1; depth 9.50, 9.50 meV; split 0.00 meV
  one-sided: k0 0.208, 0.163 nm^-1; depth 10.77, 7.81 meV; split 2.96 meV
p 4.68e+12 cm^-2: mean one-sided field 0.3284 MV/cm, bowing 82.11 meV
  two-sided: k0 0.166, 0.166 nm^-1; depth 5.48, 5.48 meV; split 0.00 meV
  one-sided: k0 0.443, 0.134 nm^-1; depth 16.17, 1.61 meV; split 14.56 meV
split-off gap: 340 meV; light-1 shift: -1.33 meV
cold, clean: mobility 100000 cm2/Vs, half-width 0.041 meV
  broadened peak of ideal ring: 1.052e+12 cm^-2 meV^-1
300 K: mobility 400 cm2/Vs, half-width 10.333 meV
broadening peak factor: 0.8059
kT at 4 K: 0.345 meV; at 300 K: 25.85 meV
```
